# Second Born self-energies by FFT: padding and the causal cut: test program

```python
"""Steady-state second Born self-energy by FFT, tested against direct sums.

Result under test (hbar = 1, spin-degenerate electrons, interaction v_ij):
  S>_ij(t) = sum_kl v_ik v_jl G<_lk(-t) [2 G>_ij(t) G>_kl(t) - G>_il(t) G>_kj(t)]
and the same with > and < exchanged.  Samples on N frequencies, zero padded to
length M, give the linear frequency convolution.  The retarded part is
theta(t) [S>(t) - S<(t)], with half weight at t = 0 and at the half period.
Symbols: G>, G< greater and lesser functions; S self-energy; step = frequency
spacing; Gamma = i(S> - S<).  Energies are in units of the lead coupling gamma.
Arrays have the shape (frequency or time, site, site).
"""
import time
import numpy as np
from scipy.integrate import simpson
from scipy.special import expit, wofz

GAMMA, BAND, TEMP = 1.0, 2.0, 0.1
BIAS = (0.5, -0.5)
U, V = 1.0, 0.5
INTERACTION = np.array([[U, V], [V, U]])
H_BARE = np.array([[-1.1, -0.5], [-0.5, -0.7]])


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def biggest(a):
    return float(np.max(np.abs(a)))


def mean_field(rho):
    """Hartree-Fock matrix; rho_ij = <c+_j c_i> for one spin."""
    hartree = np.diag(INTERACTION @ (2 * np.diag(rho)))
    return hartree - INTERACTION * rho


H_TRIAL = H_BARE + mean_field(0.5 * np.eye(2))


def coupling(w):
    return GAMMA * np.exp(-w**2 / (2 * BAND**2))


def green(w, h_eff, mus, extra=None):
    """Retarded, greater and lesser functions of the two-lead junction."""
    ret = np.zeros((len(w), 2, 2), complex)
    gtr, les = ret.copy(), ret.copy()
    for site, mu in enumerate(mus):
        occ = expit(-(w - mu) / TEMP)
        ret[:, site, site] = -0.5j * GAMMA * wofz(w / (np.sqrt(2) * BAND))
        gtr[:, site, site] = -1j * coupling(w) * expit((w - mu) / TEMP)
        les[:, site, site] = 1j * coupling(w) * occ
    if extra is not None:
        ret, gtr, les = ret + extra[0], gtr + extra[1], les + extra[2]
    g_ret = np.linalg.inv(w[:, None, None] * np.eye(2) - h_eff - ret)
    g_adv = dagger(g_ret)
    return g_ret, g_ret @ gtr @ g_adv, g_ret @ les @ g_adv


def to_time(f, step, m):
    half = len(f) // 2
    padded = np.zeros((m,) + f.shape[1:], complex)
    padded[np.arange(-half, half + 1) % m] = f
    return np.fft.fft(padded, axis=0) * step / (2 * np.pi)


def to_freq(f, step):
    return np.fft.ifft(f, axis=0) * 2 * np.pi / step


def born_product(same, other):
    """Time-local second Born product; 'other' is the reversed-time line."""
    v = INTERACTION
    direct = 2 * same * (v @ (-same * np.conj(other)) @ v.T)
    exchange = np.einsum('ik,jl,til,tlk,tkj->tij',
                         v, v, same, -dagger(other), same)
    return direct - exchange


def born_fft(gtr, les, step, m):
    g_t, l_t = to_time(gtr, step, m), to_time(les, step, m)
    return born_product(g_t, l_t), born_product(l_t, g_t)


def causal_cut(diff_t, step, corrected=True, origin_weight=0.5):
    """Retarded function from S>(t) - S<(t) on an even-length time grid."""
    m = len(diff_t)
    weight = np.zeros(m)
    weight[:m // 2 + 1] = 1.0
    weight[0], weight[m // 2] = origin_weight, 0.5
    result = to_freq(weight[:, None, None] * diff_t, step)
    if corrected:
        w = (np.fft.fftfreq(m) * m * step)[:, None, None]
        gam = 1j * to_freq(diff_t, step)
        m0 = gam.sum(axis=0) * step / (2 * np.pi)
        m1 = (w * gam).sum(axis=0) * step / (2 * np.pi)
        result = result + np.pi**2 / (3 * (m * step)**2) * (w * m0 - m1)
    return result


def born_direct(same, other, step):
    """Direct linear convolution in frequency on the full output support."""
    v = INTERACTION

    def triple(a, b, c):
        return np.convolve(np.convolve(a, b), c[::-1])

    out = np.zeros((3 * len(same) - 2, 2, 2), complex)
    for i, j, k, l in np.ndindex(2, 2, 2, 2):
        back = other[:, l, k]
        term = (2 * triple(same[:, i, j], same[:, k, l], back)
                - triple(same[:, i, l], same[:, k, j], back))
        out[:, i, j] += v[i, k] * v[j, l] * term
    return out * (step / (2 * np.pi))**2


def currents(w, gtr, les, step, mus=BIAS):
    """Particle current from each lead into the junction, both spins."""
    flow = []
    for site, mu in enumerate(mus):
        f = expit(-(w - mu) / TEMP)
        integrand = 1j * coupling(w) * (f * gtr[:, site, site]
                                        + (1 - f) * les[:, site, site])
        flow.append(2 * integrand.sum().real * step / (2 * np.pi))
    return np.array(flow)


def solve(half, step, m, born=True):
    """Self-consistent steady state; returns data of the converged solution."""
    n = np.arange(-half, half + 1)
    w = step * n
    _, gtr, les = green(w, H_TRIAL, BIAS)
    first = None
    for count in range(1, 301):
        rho = -1j * les.sum(axis=0) * step / (2 * np.pi)
        extra = None
        if born:
            sg_t, sl_t = born_fft(gtr, les, step, m)
            extra = (causal_cut(sg_t - sl_t, step)[n % m],
                     to_freq(sg_t, step)[n % m], to_freq(sl_t, step)[n % m])
        _, new_g, new_l = green(w, H_BARE + mean_field(rho), BIAS, extra)
        if first is None:
            first = currents(w, new_g, new_l, step)
        change = max(biggest(new_g - gtr), biggest(new_l - les))
        if change < 1e-11:
            break
        gtr = gtr + 0.7 * (new_g - gtr)
        les = les + 0.7 * (new_l - les)
    assert change < 1e-11
    spectral = 1j * (new_g - new_l)
    norm = np.einsum('tii->i', spectral).real * step / (2 * np.pi)
    return dict(current=currents(w, new_g, new_l, step), first=first,
                rho=rho, count=count, norm=norm)


# --- Diagram signs and factors: exact diagonalization of a closed dimer ---
h_dimer = np.array([[-0.3, -0.5], [-0.5, 0.4]])
beta = 2.0
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ops = []
for p in range(4):
    op = np.eye(1)
    for q in range(4):
        op = np.kron(op, parity if q < p else (lower if q == p else np.eye(2)))
    ops.append(op)                      # order: up0, up1, down0, down1


def exact_self_energy(z, strength):
    ham = np.zeros((16, 16))
    for i, j, s in np.ndindex(2, 2, 2):
        ham += h_dimer[i, j] * ops[2 * s + i].T @ ops[2 * s + j]
        for r in range(2):
            a, b = ops[2 * s + i], ops[2 * r + j]
            ham += 0.5 * strength * INTERACTION[i, j] * a.T @ b.T @ b @ a
    energy, vec = np.linalg.eigh(ham)
    prob = np.exp(-beta * (energy - energy[0]))
    prob /= prob.sum()
    x = np.array([vec.T @ ops[i] @ vec for i in range(2)])
    kernel = (prob[:, None] + prob) / (z + energy[:, None] - energy)
    g = np.einsum('iab,jab,ab->ij', x, x, kernel)
    return z * np.eye(2) - h_dimer - np.linalg.inv(g)


z_a, z_b, small = 0.3 + 1j, -1.2 + 1j, 3e-3
plus_a, minus_a = (exact_self_energy(z_a, s) for s in (small, -small))
plus_b, minus_b = (exact_self_energy(z_b, s) for s in (small, -small))
second_exact = (plus_a + minus_a - plus_b - minus_b) / (2 * small**2)
level, orb = np.linalg.eigh(h_dimer)
fill = expit(-beta * level)
t = np.linspace(0, 40, 8001)
phase = np.exp(-1j * np.outer(t, level))
dimer_g = -1j * np.einsum('ia,ta,ja->tij', orb, phase * (1 - fill), orb)
dimer_l = 1j * np.einsum('ia,ta,ja->tij', orb, phase * fill, orb)
dimer_diff = born_product(dimer_g, dimer_l) - born_product(dimer_l, dimer_g)
window = (np.exp(1j * z_a * t) - np.exp(1j * z_b * t))[:, None, None]
second_born = simpson(window * dimer_diff, x=t, axis=0)
dimer_error = biggest(second_born - second_exact) / biggest(second_exact)
assert dimer_error < 1e-3
first_exact = (plus_a - minus_a) / (2 * small)
hf_error = biggest(first_exact - mean_field((orb * fill) @ orb.T))
assert hf_error < 1e-4

# --- FFT against direct convolution for the trial junction ---
STEP, HALF, M = 0.05, 320, 8192
n = np.arange(-HALF, HALF + 1)
w = STEP * n
N = len(w)
g_ret, gtr, les = green(w, H_TRIAL, BIAS)
sg_t, sl_t = born_fft(gtr, les, STEP, M)
sg_all, sl_all = to_freq(sg_t, STEP), to_freq(sl_t, STEP)
wide = np.arange(-3 * HALF, 3 * HALF + 1)
direct_g = born_direct(gtr, les, STEP)
direct_l = born_direct(les, gtr, STEP)
fft_error = max(biggest(sg_all[wide % M] - direct_g),
                biggest(sl_all[wide % M] - direct_l))
assert fft_error < 1e-12
sg, sl = sg_all[n % M], sl_all[n % M]

# Double quadrature from the definition on an unrelated, shifted mesh.
probe = HALF + 14
mesh_step = 0.09
mesh = 0.013 + mesh_step * np.arange(-150, 151)
mesh_g = green(mesh, H_TRIAL, BIAS)[1]
third = (mesh[:, None] + mesh - w[probe]).ravel()
mesh_l = green(third, H_TRIAL, BIAS)[2].reshape(len(mesh), len(mesh), 2, 2)
quad = (2 * np.einsum('ik,jl,ablk,aij,bkl->ij', INTERACTION, INTERACTION,
                      mesh_l, mesh_g, mesh_g)
        - np.einsum('ik,jl,ablk,ail,bkj->ij', INTERACTION, INTERACTION,
                    mesh_l, mesh_g, mesh_g)) * (mesh_step / (2 * np.pi))**2
quad_error = biggest(quad - sg[probe])
assert quad_error < 1e-7

# --- Padding: the smallest safe length, and a narrow window with none ---
rng = np.random.default_rng(4)
rand = rng.normal(size=(2, 13, 2, 2)) + 1j * rng.normal(size=(2, 13, 2, 2))
rand = rand - dagger(rand)
rand_direct = born_direct(rand[0], rand[1], 1.0)[12:25]
pad_errors = []
for length in (25, 24):
    trial = to_freq(born_fft(rand[0], rand[1], 1.0, length)[0], 1.0)
    pad_errors.append(biggest(trial[np.arange(-6, 7) % length] - rand_direct)
                      / biggest(rand_direct))
assert pad_errors[0] < 1e-12 and pad_errors[1] > 1e-6

narrow = np.arange(-120, 121)
ng, nl = gtr[HALF + narrow], les[HALF + narrow]
narrow_direct = born_direct(ng, nl, STEP)[240:481]
narrow_errors = []
for length in (241, 481):
    trial = to_freq(born_fft(ng, nl, STEP, length)[0], STEP)
    narrow_errors.append(biggest(trial[narrow % length] - narrow_direct))
assert narrow_errors[0] > 1e-5 and narrow_errors[1] < 1e-12

# --- Frequency step: periodic images in time ---
step_errors = []
for coarse in (0.4, 0.2, 0.1):
    k = round(16 / coarse)
    nn = np.arange(-k, k + 1)
    m_c = round(M * STEP / coarse)
    _, cg, cl = green(coarse * nn, H_TRIAL, BIAS)
    sc = to_freq(born_fft(cg, cl, coarse, m_c)[0], coarse)[nn % m_c]
    step_errors.append(biggest(sc[::round(0.4 / coarse)] - sg[::8]))
period_gain = 2 * np.pi / 0.1 - 2 * np.pi / 0.2
image_rate = np.log(step_errors[1] / step_errors[2]) / period_gain
assert abs(image_rate / (np.pi * TEMP) - 1) < 0.25

# --- Causal cut: known transform, then direct principal-value sums ---
centre = 1.0
known = -0.5j * GAMMA * wofz((w - centre) / (np.sqrt(2) * BAND))
cut_raw, cut_fix = [], []
for length in (2048, 4096, 8192):
    diff = to_time(-1j * coupling(w - centre)[:, None, None], STEP, length)
    for store, flag in ((cut_raw, False), (cut_fix, True)):
        r = causal_cut(diff, STEP, corrected=flag)[n % length, 0, 0]
        store.append(biggest(r - known))
raw_ratio, fix_ratio = cut_raw[1] / cut_raw[2], cut_fix[1] / cut_fix[2]
assert 3.8 < raw_ratio < 4.2 and 14.5 < fix_ratio < 18

diff_t = sg_t - sl_t
raw = causal_cut(diff_t, STEP, corrected=False)[n % M]
ret = causal_cut(diff_t, STEP)[n % M]
gam = 1j * (direct_g - direct_l)
lag = n[:, None] - wide
odd = lag % 2 != 0
safe = np.where(odd, lag, 1)
pv = np.tensordot(np.where(odd, 1 / (np.pi * safe), 0), gam, 1)
periodic = np.tensordot(np.where(odd, 1 / np.tan(np.pi * safe / M) / M, 0),
                        gam, 1)
damping = -0.5j * gam[2 * HALF:4 * HALF + 1]
assert biggest(raw - damping - periodic) < 1e-11
ret_raw_error = biggest(raw - damping - pv)
ret_error = biggest(ret - damping - pv)
assert ret_error < 2e-6 and ret_error < ret_raw_error / 20

dt = 2 * np.pi / (M * STEP)
full_weight = causal_cut(diff_t, STEP, False, 1.0)[n % M]
false_damping = full_weight - raw
moment0 = gam.sum(axis=0) * STEP / (2 * np.pi)
assert biggest(false_damping + 0.5j * dt * moment0) < 1e-12

# --- Physical checks: equilibrium relation and Landauer current ---
_, eq_g, eq_l = green(w, H_TRIAL, (0.2, 0.2))
eq_sg, eq_sl = (to_freq(s, STEP)[n % M] for s in born_fft(eq_g, eq_l, STEP, M))
occ = expit(-(w - 0.2) / TEMP)[:, None, None]
fdt_error = biggest(eq_sl + occ * (eq_sg - eq_sl))
assert fdt_error < 1e-10
transmission = coupling(w)**2 * np.abs(g_ret[:, 0, 1])**2
bias_window = expit(-(w - BIAS[0]) / TEMP) - expit(-(w - BIAS[1]) / TEMP)
landauer = 2 * np.sum(transmission * bias_window) * STEP / (2 * np.pi)
trial_current = currents(w, gtr, les, STEP)
assert biggest(trial_current - landauer * np.array([1, -1])) < 1e-9

# --- Self-consistent junction ---
hf = solve(HALF, STEP, M, born=False)
sb = solve(HALF, STEP, M)
other_mesh = solve(120, 0.1, M)
imbalance_first, imbalance = abs(sb['first'].sum()), abs(sb['current'].sum())
mesh_shift = abs(other_mesh['current'][0] - sb['current'][0])
assert imbalance < 1e-9 and imbalance_first > 1e-6
assert mesh_shift < 1e-5
assert biggest(sb['norm'] - 1) < 1e-5

# --- Cost of one scalar triple product ---
a = rng.normal(size=4097) + 1j * rng.normal(size=4097)
cost_direct, cost_fft = [], []
for _ in range(3):
    start = time.perf_counter()
    long_way = np.convolve(np.convolve(a, a), a)
    cost_direct.append(time.perf_counter() - start)
    start = time.perf_counter()
    short_way = np.fft.ifft(np.fft.fft(a, 16384)**3)[:len(long_way)]
    cost_fft.append(time.perf_counter() - start)
assert biggest(long_way - short_way) < 1e-10 * biggest(long_way)
assert min(cost_direct) > min(cost_fft)

print("Energies in gamma, times in 1/gamma, currents in e*gamma/hbar")
print(f"U, V = {U}, {V}; lead width = {BAND}; T = {TEMP}")
print(f"site energies = {H_BARE[0,0]}, {H_BARE[1,1]}; hopping = {H_BARE[0,1]}")
print(f"chemical potentials L, R = {BIAS[0]}, {BIAS[1]}")
print(f"trial site energies = {H_TRIAL[0,0]:.2f}, {H_TRIAL[1,1]:.2f}")
print(f"grid: N = {N}, step = {STEP}, half-width = {w[-1]:.1f}, M = {M}")
print(f"minimum M: window {2*N-1}, full support {3*N-2}")
print(f"time step = {dt:.5f}, time period = {2*np.pi/STEP:.2f}")
print(f"dimer: relative error of second-order term = {dimer_error:.1e}")
print(f"dimer: error of first-order term = {hf_error:.1e}")
print("trial G, site 1:  w   i*S>     -i*S<     Re S^R    Im S^R")
for x in (-2.0, -1.0, 0.0, 1.0, 2.0):
    q = HALF + round(x / STEP)
    print(f"  {x:5.1f} {(1j*sg[q,0,0]).real:9.6f} {(-1j*sl[q,0,0]).real:9.6f}"
          f" {ret[q,0,0].real:9.6f} {ret[q,0,0].imag:9.6f}")
print(f"largest |S>| element = {biggest(sg):.6f}")
print(f"FFT minus direct convolution, max = {fft_error:.1e}")
print(f"FFT minus double quadrature at w = {w[probe]:.2f}: {quad_error:.1e}")
print(f"random data N=13, relative error M=25: {pad_errors[0]:.1e}")
print(f"random data N=13, relative error M=24: {pad_errors[1]:.1e}")
print(f"window +-6, N=241, error M=241 (no pad): {narrow_errors[0]:.2e}")
print(f"window +-6, N=241, error M=481 (padded): {narrow_errors[1]:.1e}")
for c, e in zip((0.4, 0.2, 0.1), step_errors):
    print(f"step {c}: period {2*np.pi/c:.2f}, error of S> = {e:.2e}")
print(f"apparent image decay rate, last two steps = {image_rate:.4f}; pi*T = {np.pi*TEMP:.4f}")
for length, e1, e2 in zip((2048, 4096, 8192), cut_raw, cut_fix):
    print(f"Gaussian cut M={length}: raw {e1:.2e}, corrected {e2:.2e}")
print(f"error ratio on last doubling: {raw_ratio:.2f}, {fix_ratio:.2f}")
print(f"S^R minus direct PV sum: raw {ret_raw_error:.2e}, "
      f"corrected {ret_error:.2e}")
print(f"false damping from full weight at t=0: {biggest(false_damping):.2e}")
print(f"equilibrium relation, max error = {fdt_error:.1e}")
print(f"trial current = {trial_current[0]:.6f}, Landauer = {landauer:.6f}")
for name, data in (("Hartree-Fock", hf), ("second Born", sb)):
    d = np.diag(data['rho']).real
    print(f"{name}: current L = {data['current'][0]:.6f}, "
          f"{data['count']} iterations")
    print(f"  occupation per spin, sites 1, 2 = {d[0]:.6f}, {d[1]:.6f}")
print(f"I_L + I_R: first pass from trial G {imbalance_first:.2e}, "
      f"converged {imbalance:.1e}")
print(f"current shift, step 0.1 and half-width 12: {mesh_shift:.1e}")
print(f"spectral norm error = {biggest(sb['norm']-1):.1e}")
print(f"N=4097 triple product: direct {1e3*min(cost_direct):.1f} ms, "
      f"FFT {1e3*min(cost_fft):.2f} ms")
print("PASS")
```

Printed output:

```
Energies in gamma, times in 1/gamma, currents in e*gamma/hbar
U, V = 1.0, 0.5; lead width = 2.0; T = 0.1
site energies = -1.1, -0.7; hopping = -0.5
chemical potentials L, R = 0.5, -0.5
trial site energies = -0.10, 0.30
grid: N = 641, step = 0.05, half-width = 16.0, M = 8192
minimum M: window 1281, full support 1921
time step = 0.01534, time period = 125.66
dimer: relative error of second-order term = 2.0e-05
dimer: error of first-order term = 4.2e-06
trial G, site 1:  w   i*S>     -i*S<     Re S^R    Im S^R
   -2.0  0.000004  0.311955 -0.028554 -0.155979
   -1.0  0.001429  0.215517  0.057723 -0.108473
    0.0  0.034951  0.044022  0.025392 -0.039486
    1.0  0.149013  0.001803 -0.013664 -0.075408
    2.0  0.219346  0.000006  0.035003 -0.109676
largest |S>| element = 0.336874
FFT minus direct convolution, max = 2.2e-16
FFT minus double quadrature at w = 0.70: 1.4e-10
random data N=13, relative error M=25: 2.4e-16
random data N=13, relative error M=24: 1.3e-02
window +-6, N=241, error M=241 (no pad): 1.05e-02
window +-6, N=241, error M=481 (padded): 1.7e-16
step 0.4: period 15.71, error of S> = 2.10e-03
step 0.2: period 31.42, error of S> = 2.83e-05
step 0.1: period 62.83, error of S> = 1.47e-09
apparent image decay rate, last two steps = 0.3141; pi*T = 0.3142
Gaussian cut M=2048: raw 4.34e-03, corrected 8.27e-05
Gaussian cut M=4096: raw 1.07e-03, corrected 5.06e-06
Gaussian cut M=8192: raw 2.66e-04, corrected 3.15e-07
error ratio on last doubling: 4.01, 16.09
S^R minus direct PV sum: raw 7.91e-05, corrected 9.26e-08
false damping from full weight at t=0: 1.89e-03
equilibrium relation, max error = 6.0e-17
trial current = 0.265654, Landauer = 0.265654
Hartree-Fock: current L = 0.273972, 34 iterations
  occupation per spin, sites 1, 2 = 0.555253, 0.410032
second Born: current L = 0.273220, 33 iterations
  occupation per spin, sites 1, 2 = 0.561248, 0.403707
I_L + I_R: first pass from trial G 7.66e-04, converged 5.1e-15
current shift, step 0.1 and half-width 12: 5.1e-11
spectral norm error = 5.3e-10
N=4097 triple product: direct 55.9 ms, FFT 1.64 ms
PASS
```
